# The Fröhlich vertex from the quantised longitudinal polarisation of a dielectric

A calculation of how an electron heats a polar dielectric must first settle which permittivity screens the electron's field. If the lattice vibrations are treated explicitly, as they are here, then the static permittivity \(\varepsilon_s\) may not be used as well, because it already contains the response of the ions. The electron has to be screened by the high-frequency permittivity \(\varepsilon_\infty\), which contains the valence electrons alone, and the phonons have to supply the rest. The size of that rest fixes the coupling between an electron and the longitudinal optical (LO) phonons:

\[
H_{\rm int}=\sum_{\mathbf q}\left(M_{\mathbf q}a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+{\rm h.c.}\right),\qquad
|M_{\mathbf q}|^2=\frac{e^2\hbar\omega_{LO}}{2\varepsilon_0Vq^2}\,\Delta,\qquad
\Delta=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.
\]

Here \(\mathbf r\) is the position of the electron, of charge \(-e\), \(V\) is the normalisation volume, and SI units are used. The magnitude \(|M_{\mathbf q}|\) goes as \(1/q\), and the squared strength is set by \(\Delta\) together with the phonon energy \(\hbar\omega_{LO}\). The result holds for a cubic insulator with one polar optical mode, harmonic ions, wavelengths long compared with the ion spacing, and valence electrons that respond instantly. Free carriers and surfaces are absent.

Let each primitive cell hold one positive and one negative ion, with \(N\) cells per unit volume. Let \(\mathbf w\) be the displacement of the positive ion relative to the negative one, \(\mu\) their reduced mass, and \(Ze\) the Born charge, which is the dipole moment per unit displacement at zero macroscopic field. In a macroscopic field \(\mathbf E\),

\[
\mu\ddot{\mathbf w}=-\mu\omega_{TO}^2\mathbf w+Ze\mathbf E,\qquad
\mathbf D=\varepsilon_0\varepsilon_\infty\mathbf E+NZe\,\mathbf w .
\]

The frequency \(\omega_{TO}\) is that of the transverse mode, which in electrostatics carries no macroscopic field. In a static field \(\mathbf w=Ze\mathbf E/(\mu\omega_{TO}^2)\). Putting this into \(\mathbf D=\varepsilon_0\varepsilon_s\mathbf E\) gives

\[
\frac{NZ^2e^2}{\varepsilon_0\mu}=(\varepsilon_s-\varepsilon_\infty)\,\omega_{TO}^2. \tag{1}
\]

The microscopic quantities \(Z\), \(\mu\) and \(N\) can thus be traded for two permittivities and a frequency.

The energy follows from the work done on the medium, \(\mathbf E\cdot\dot{\mathbf D}\) per unit volume and time. Inserting \(\mathbf D\), and then replacing \(Ze\mathbf E\) by \(\mu\ddot{\mathbf w}+\mu\omega_{TO}^2\mathbf w\), gives

\[
\mathbf E\cdot\dot{\mathbf D}=\varepsilon_0\varepsilon_\infty\mathbf E\cdot\dot{\mathbf E}+NZe\,\mathbf E\cdot\dot{\mathbf w}
=\frac{d}{dt}\left[\tfrac12\varepsilon_0\varepsilon_\infty E^2+\tfrac12N\mu\dot w^2+\tfrac12N\mu\omega_{TO}^2w^2\right].
\]

The bracket is the energy density. For longitudinal (curl-free) fields, \(\nabla\cdot\mathbf D=\rho_{\rm ext}\) fixes \(\mathbf D\) completely once the external charge is given, whatever the ions do. It is therefore right to eliminate \(\mathbf E=(\mathbf D-NZe\mathbf w)/(\varepsilon_0\varepsilon_\infty)\) and keep \(\mathbf D\). With the momentum density \(\boldsymbol\pi=N\mu\dot{\mathbf w}\),

\[
\mathcal H=\frac{\pi^2}{2N\mu}+\tfrac12N\mu\omega_{TO}^2w^2+\frac{(\mathbf D-NZe\mathbf w)^2}{2\varepsilon_0\varepsilon_\infty}.
\]

Differentiating with respect to \(\mathbf w\) at fixed \(\mathbf D\) returns the equation of motion, so this is the correct Hamiltonian density. The last term, multiplied out, has three parts.

The part \(D^2/(2\varepsilon_0\varepsilon_\infty)\) is the Coulomb energy of the external charges, screened by \(\varepsilon_\infty\). This settles the opening question: no \(\varepsilon_s\) appears in the direct interaction.

The part quadratic in \(\mathbf w\) adds to the stiffness, because a longitudinal displacement creates a field that opposes it:

\[
\omega_{LO}^2=\omega_{TO}^2+\frac{NZ^2e^2}{\varepsilon_0\varepsilon_\infty\mu}
=\omega_{TO}^2\left(1+\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty}\right)
=\omega_{TO}^2\,\frac{\varepsilon_s}{\varepsilon_\infty}. \tag{2}
\]

The second form uses (1). The part linear in \(\mathbf w\), namely \(-NZe\,\mathbf D\cdot\mathbf w/(\varepsilon_0\varepsilon_\infty)\), is the electron-phonon coupling.

To quantise the longitudinal field, write \(\hat{\mathbf q}=\mathbf q/q\) and expand

\[
\mathbf w=A\sum_{\mathbf q}\hat{\mathbf q}\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+a^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right),\quad
\boldsymbol\pi=-iN\mu\omega_{LO}A\sum_{\mathbf q}\hat{\mathbf q}\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}-a^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right).
\]

With \([a_{\mathbf q},a^\dagger_{\mathbf q'}]=\delta_{\mathbf q\mathbf q'}\), the two mixed terms of the commutator are equal after \(\mathbf q\to-\mathbf q\) in one of them, and they add:

\[
[w_i(\mathbf r),\pi_j(\mathbf r')]=2iN\mu\omega_{LO}A^2\sum_{\mathbf q}\hat q_i\hat q_j\,e^{i\mathbf q\cdot(\mathbf r-\mathbf r')}.
\]

The canonical value is \(i\hbar\) times the longitudinal delta function, \(V^{-1}\sum_{\mathbf q}\hat q_i\hat q_je^{i\mathbf q\cdot(\mathbf r-\mathbf r')}\). Hence

\[
A^2=\frac{\hbar}{2N\mu V\omega_{LO}} .
\]

In the energy without external charge, the products \(a_{\mathbf q}a_{-\mathbf q}\) enter with opposite signs from \(w^2\) and \(\pi^2\) and cancel. What remains is \(N\mu\omega_{LO}^2A^2V\sum(a_{\mathbf q}a^\dagger_{\mathbf q}+a^\dagger_{\mathbf q}a_{\mathbf q})=\sum\hbar\omega_{LO}(a^\dagger_{\mathbf q}a_{\mathbf q}+\tfrac12)\), as it should be.

For the coupling, note that the ions alone (\(\mathbf D=0\)) produce the field \(-NZe\mathbf w/(\varepsilon_0\varepsilon_\infty)=-\nabla\varphi\). The linear term can then be integrated by parts in the periodic volume:

\[
H_{\rm int}=-\int\mathbf D\cdot\nabla\varphi\,d^3r=\int\varphi\,\nabla\cdot\mathbf D\,d^3r=-e\,\varphi(\mathbf r),
\]

since \(\nabla\cdot\mathbf D\) is \(-e\) times a delta function at the electron. The component of \(\nabla\varphi\) that goes with \(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}\) obeys \(i\mathbf q\,\varphi_{\mathbf q}=NZeA\,\hat{\mathbf q}/(\varepsilon_0\varepsilon_\infty)\). Dividing by \(iq\) and multiplying by \(-e\),

\[
M_{\mathbf q}=\frac{i\,e\,NZe}{\varepsilon_0\varepsilon_\infty q}\sqrt{\frac{\hbar}{2N\mu V\omega_{LO}}} .
\]

The factor \(1/q\) has a plain origin. The ionic field has an amplitude independent of \(q\), and the potential is its integral over a distance of order \(1/q\). Squaring, and then using (1) and (2) in turn,

\[
|M_{\mathbf q}|^2=\frac{e^2\hbar}{2\varepsilon_0Vq^2\omega_{LO}}\,\frac1{\varepsilon_\infty^2}\,\frac{NZ^2e^2}{\varepsilon_0\mu}
=\frac{e^2\hbar}{2\varepsilon_0Vq^2\omega_{LO}}\,\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty^2}\,\frac{\varepsilon_\infty}{\varepsilon_s}\,\omega_{LO}^2 ,
\]

and \((\varepsilon_s-\varepsilon_\infty)/(\varepsilon_\infty\varepsilon_s)=\Delta\) gives the stated vertex. If the ions carry no dipole, \(\varepsilon_s=\varepsilon_\infty\) and the coupling vanishes. If the lattice is soft and \(\varepsilon_s\) grows without limit, \(\Delta\) tends to \(1/\varepsilon_\infty\), so at given \(\omega_{LO}\) the coupling saturates.

The continuum argument can be tested on a lattice of discrete ions. The test lattice has the rocksalt structure, with Gaussian ions joined by springs; the anion has a massless charged shell that supplies \(\varepsilon_\infty\). Its response at zero macroscopic field gives \(\varepsilon_\infty=2.624\) and \(\varepsilon_s=5.285\), hence \(\Delta=0.19192\). Separately, the phonon eigenvectors at \(q=0.01\) per neighbour distance give the vertex, and from it the combination \(2\varepsilon_0Vq^2|M_{\mathbf q}|^2/(e^2\hbar\omega_{LO})\). This is 0.19191 along [100] and 0.19192 along [123]. Between this \(q\) and its double, \(|M_{\mathbf q}|\) varies as \(q\) to the power \(-1.0001\) and \(-0.99999\) in the two directions. The squared frequency ratio is 2.0143 along [123], against \(\varepsilon_s/\varepsilon_\infty=2.0144\).

The meaning of \(\Delta\) shows best for charge at rest. Let the electron density be \(f(\mathbf r)\), with \(f_{\mathbf q}=\int f e^{i\mathbf q\cdot\mathbf r}d^3r\). Each mode is then a displaced oscillator, and completing the square gives

\[
\hbar\omega_{LO}a^\dagger a+Mfa+M^*f^*a^\dagger
=\hbar\omega_{LO}\left(a^\dagger+\frac{Mf}{\hbar\omega_{LO}}\right)\left(a+\frac{M^*f^*}{\hbar\omega_{LO}}\right)-\frac{|Mf|^2}{\hbar\omega_{LO}} .
\]

This holds for any coupling strength. For two electrons fixed a distance \(\mathbf R\) apart, \(|f_{\mathbf q}|^2=2+2\cos\mathbf q\cdot\mathbf R\). The part that depends on \(\mathbf R\) is

\[
-\sum_{\mathbf q}\frac{2|M_{\mathbf q}|^2}{\hbar\omega_{LO}}\cos\mathbf q\cdot\mathbf R
=-\frac{e^2\Delta}{\varepsilon_0V}\sum_{\mathbf q}\frac{\cos\mathbf q\cdot\mathbf R}{q^2}
=-\frac{e^2\Delta}{4\pi\varepsilon_0R} .
\]

Added to the direct repulsion \(e^2/(4\pi\varepsilon_0\varepsilon_\infty R)\), it leaves \(e^2/(4\pi\varepsilon_0\varepsilon_sR)\). The phonons turn high-frequency screening into static screening, and \(\omega_{LO}\) drops out.

Now let one electron sit in a trap with a Gaussian density of standard deviation \(\sigma\) along each axis, so that \(f_{\mathbf q}=e^{-q^2\sigma^2/2}\). The energy gained when the ions relax around it is

\[
E_{\rm rel}=\sum_{\mathbf q}\frac{|M_{\mathbf q}f_{\mathbf q}|^2}{\hbar\omega_{LO}}
=\frac{e^2\Delta}{2\varepsilon_0}\,\frac{1}{2\pi^2}\int_0^\infty e^{-q^2\sigma^2}dq
=\frac{e^2\Delta}{8\pi^{3/2}\varepsilon_0\sigma} .
\]

The factor \(q^2\) of the volume element has cancelled the \(1/q^2\) of the vertex. If the charge appears suddenly, before the ions move, they are left on average \(E_{\rm rel}\) above their new equilibrium, and this energy becomes heat. It corresponds to a mean number \(S=E_{\rm rel}/\hbar\omega_{LO}\) of phonons. Zero-point and thermal motion leave the mean unchanged but spread the energy of the sudden step. That energy is changed by \(H_{\rm int}\), whose variance for phonon occupation \(n\) is \(\sum|M_{\mathbf q}f_{\mathbf q}|^2(2n+1)=S(2n+1)(\hbar\omega_{LO})^2\).

For numbers, take rough values in the regime of NaCl, which is cubic and has one polar mode: \(\varepsilon_\infty=2.3\), \(\varepsilon_s=5.9\) and \(\hbar\omega_{TO}=20\) meV. The lattice constant of the model is set to 0.564 nm and the charge width to \(\sigma=0.3\) nm. Then

\[
\hbar\omega_{LO}=20\sqrt{5.9/2.3}=32.0\ {\rm meV},\qquad \Delta=\frac1{2.3}-\frac1{5.9}=0.265 .
\]

With \(e^2/(4\pi\varepsilon_0)=1.44\) eV nm, the vertex at \(q=1/\sigma=3.33\ {\rm nm}^{-1}\) in \(V=1000\ {\rm nm}^3\) is

\[
|M_{\mathbf q}|=\sqrt{\frac{4\pi(1.44)(0.0320)(0.265)}{2(1000)(3.33)^2}}\ {\rm eV}=2.6\ {\rm meV}.
\]

This figure depends on the chosen volume. Sums over modes tend to a fixed value as the volume grows, and they are evaluated here in that limit, as integrals. Two such charges 3 nm apart repel with 208.7 meV under \(\varepsilon_\infty\) alone. The phonon sum contributes \(-127.3\) meV, and the total of 81.35 meV (before rounding of the parts) agrees with the \(\varepsilon_s\) formula. For the single trapped charge,

\[
E_{\rm rel}=\frac{1.44\times0.265}{2\sqrt\pi\times0.3}=0.36\ {\rm eV},\qquad S=\frac{0.359}{0.0320}\approx11 .
\]

The integral over the vertex and the energy of the charge's field in real space both give 0.3592 eV. At 300 K, \(n=0.408\) and the spread is \(32.03\sqrt{11.21\times1.816}\approx144.5\) meV; at 400 K it is 163 meV. In this continuum estimate, for a rigid charge that arrives in an unpolarised lattice, one capture thus releases on average about eleven LO phonons, in addition to whatever electronic energy the capture itself gives up.

The assumption of long waves needs checking, since \(\sigma\) is close to the ion spacing of 0.282 nm. In the test lattice, scaled to this spacing, the static coupling strength at \(q=1/\sigma\) along [100] is 0.754 of its long-wave value. If the loss along this direction is taken to grow as \(q^2\), its average with the weight \(e^{-q^2\sigma^2}\), for which \(\langle q^2\sigma^2\rangle=\tfrac12\), is about 12%. The loss depends on direction, however, and \(E_{\rm rel}\) sums over all of them; at \(q=1/\sigma\) the ratio is 0.94 along [110] and 1.03 along [111], and the weighted average over all directions gives a loss of about 4% in this lattice. These are indications from another lattice and not a correction for NaCl, since even the sign of the change can depend on the lattice model. The zone boundary matters little: a share of only \(3\times10^{-6}\) of the energy comes from beyond a sphere with the volume of the Brillouin zone. An assumed 30% quadratic fall of \(\omega_{LO}\) out to that sphere, with the relaxation energy held fixed, raises \(S\) by 1.4%. The harmonic assumption looks reasonable: in the continuum estimate, the charge shifts the ions relative to one another by at most 0.0047 nm, or 1.7% of their spacing. Thermal vibration comes on top of this shift, and its anharmonicity is not examined here.

The fixed shape of the orbital needs more care. If a harmonic trap alone sets \(\sigma\), and the free-electron mass is used, the level spacing is \(\hbar\Omega=\hbar^2/(2m\sigma^2)=0.423\) eV. The phonon energy is 0.076 of this, so the orbital can follow the slow ions. But \(E_{\rm rel}\) is comparable with the spacing, so the polarised lattice also squeezes the orbital. For a Gaussian of width \(x\sigma\) in the same trap, the total energy is

\[
E(x)=\tfrac34\hbar\Omega\left(x^{-2}+x^2\right)-E_{\rm rel}/x .
\]

Its minimum lies near \(x=0.85\), where \(E=0.246\) eV. Before relaxation the energy was \(\tfrac32\hbar\Omega=0.635\) eV, so with the ions treated as classical and the orbital following them, the energy released is about 0.39 eV instead of 0.36 eV. The formula with fixed \(\sigma\) applies as it stands when the charge distribution is rigid.

NaCl stands here for the physics of a polar insulator and is not a gate dielectric. Gate oxides such as HfO\(_2\) have several polar modes. Static screening by \(\varepsilon_s\) then still requires the strengths of all modes to add up to \(\Delta\), so \(E_{\rm rel}\) keeps its form in an isotropic medium, but \(S\) depends on how the strength is shared. Real gate stacks also have surfaces nearby. In the bulk, 10.6% of the relaxation energy is stored more than 5 nm from the charge, and for a charge in the middle of a 10 nm film the surfaces shift the result by up to several per cent, depending on what lies outside: about \(-7\%\) between metal electrodes and \(+0.3\%\) in vacuum. The shift grows as the inverse of the thickness and is about \(-37\%\) for a 2 nm film between metals, so the bulk formula does not hold for thin gate oxides. A static field of 1 MV/cm in the medium shifts the orbital by 0.043 nm, a seventh of \(\sigma\), once the ions have followed the electron. In the bulk, field emission from a level assumed to lie 2 eV below the conduction-band edge has an exponent of 193 in that field, for the free-electron mass, and can be ignored. That barrier is 20 nm long, however. In a film the charge can tunnel directly to an electrode: the exponent is 68 from a distance of 5 nm and 14 from 1 nm, and it falls further for a lighter mass or a stronger field, so in thin films tunnelling cannot be ignored.

For a mobile electron the same vertex holds, but the way it is used needs thought. To second order, an electron at rest in a band of mass \(m\) is lowered by

\[
\sum_{\mathbf q}\frac{|M_{\mathbf q}|^2}{\hbar\omega_{LO}+\hbar^2q^2/2m}=\alpha\hbar\omega_{LO},\qquad
\alpha=\frac{e^2\Delta}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega_{LO}}} ,
\]

where the integral \(\int_0^\infty dq/(\hbar\omega_{LO}+\hbar^2q^2/2m)=\tfrac{\pi}{2}\sqrt{2m/(\hbar^3\omega_{LO})}\) has been used. For the present parameters and the free-electron mass, \(\alpha=5.5\). That is not small, and a band mass of half the free mass still gives 3.9. Golden-rule scattering rates would be unreliable here over a wide range of energies, even with the correct vertex: for the free mass at 300 K, the rate times \(\hbar\) still exceeds the electron's energy at \(10\hbar\omega_{LO}\) and is about half of it at \(20\hbar\omega_{LO}\). It also qualifies the heat of capture: 0.36 eV assumes that the charge arrives in an unpolarised lattice. An electron that has already polarised its surroundings on the way has given up part of this energy before it reaches the trap. Further values are in the numerical output.

## Numbers as computed

```
Lattice [100] strength from LO vertex: 0.19191
Lattice [100] power of q in |M|: -1.0001
Lattice [123] strength from LO vertex: 0.19192
Lattice [123] power of q in |M|: -0.99999
Lattice eps_inf (zero-field response): 2.624
Lattice eps_s (zero-field response): 5.285
Lattice 1/eps_inf - 1/eps_s: 0.19192
Lattice (w_LO/w_TO)^2 at [123]: 2.0143
Lattice eps_s/eps_inf: 2.0144
Input eps_inf (rough): 2.3
Input eps_s (rough): 5.9
Input TO phonon energy (rough): 20 meV
Input lattice constant (rough): 0.564 nm
Reduced ion mass: 13.95 u
Input charge width sigma: 0.3 nm
1/eps_inf - 1/eps_s: 0.2653
LO phonon energy: 32.03 meV
Born charge: 1.091 e
Normalisation volume: 1000 nm^3
Wavevector 1/sigma: 3.333 1/nm
|M_q| at that wavevector: 2.631 meV
Pair distance: 3 nm
Pair energy, eps_inf only: 208.7 meV
Pair energy from phonons: -127.3 meV
Pair energy, total: 81.35 meV
Pair energy, eps_s formula: 81.35 meV
Relaxation energy, closed form: 0.3592 eV
Relaxation energy, sum over vertex: 0.3592 eV
Relaxation energy, real-space field: 0.3592 eV
Mean phonon number S: 11.21
Phonon occupation at 300 K: 0.408
Thermal spread (std) at 300 K: 0.145 eV
Phonon occupation at 400 K: 0.652
Thermal spread (std) at 400 K: 0.163 eV
Model lattice: static strength at 1/sigma over q->0: 0.754
Zone-sphere radius: 10.97 1/nm
Relaxation share beyond zone sphere: 3.2e-06
Assumed LO fall at zone sphere: 30 %
Change of S from that fall: 1.4 %
Peak relaxed field of the charge: 5.8 MV/cm
Peak relative ion displacement: 0.0047 nm
Same over ion spacing: 1.7 %
Orbital level spacing in trap: 0.423 eV
LO energy over level spacing: 0.076
Applied field: 1 MV/cm
Orbital shift in that field: 0.043 nm
Assumed trap depth: 2 eV
Tunnelling exponent in that field: 193
Relaxation share beyond 5 nm: 10.6 %
Mobile-electron alpha (free mass): 5.47
```
